# Spin of Neutral Interstitial Iron in Silicon: The Ludwig-Woodbury Scheme: test program

```python
# Result under test: neutral interstitial Fe in Si, in the Ludwig-Woodbury
# scheme, is 3d8 = t2^6 e^2 with spin S = 1 and no orbital degeneracy.
# delta = E(e) - E(t2) in eV (positive: interstitial order);
# B, C = Racah parameters in eV; zeta = spin-orbit constant in eV.
# The filling rule is compared with diagonalization of the whole d shell.
import numpy as np
from math import comb, pi, sqrt, log, exp
from itertools import product
from scipy import sparse
from scipy.constants import physical_constants, k as k_B, e as q_e
from scipy.optimize import brentq
from sympy.physics.wigner import gaunt

DELTA, B, C, ZETA = 1.0, 0.08, 0.32, 0.05
TEMP = 300.0
KT = k_B * TEMP / q_e
G_E = abs(physical_constants['electron g factor'][0])

# ---------- Fock space of ten d spin-orbitals (index = 5*spin + m + 2)
lower = sparse.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
parity = sparse.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
unit2 = sparse.identity(2, format='csr')
ann = []
for p in range(10):
    op = sparse.identity(1, format='csr')
    for site in range(10):
        factor = parity if site < p else (lower if site == p else unit2)
        op = sparse.kron(op, factor, format='csr')
    ann.append(op)
cre = [a.T.tocsr() for a in ann]


def one_body(matrix):
    total = sparse.csr_matrix((1024, 1024))
    for p, q in zip(*np.nonzero(matrix)):
        total = total + matrix[p, q] * (cre[p] @ ann[q])
    return total


number = one_body(np.eye(10)).diagonal().round().astype(int)
sector = {n: np.flatnonzero(number == n) for n in range(11)}


def restrict(op, n):
    idx = sector[n]
    return op[idx][:, idx].toarray()


# ---------- Coulomb repulsion from Slater integrals (F0 only shifts energy)
slater = {2: 49 * B + 7 * C, 4: 12.6 * C}
ang = {}
for k in (2, 4):
    for m, mp in product(range(-2, 3), repeat=2):
        val = 0.0
        if abs(m - mp) <= k:
            val = float(gaunt(2, k, 2, -m, m - mp, mp))
        ang[k, m, mp] = (-1) ** m * sqrt(4 * pi / (2 * k + 1)) * val
coulomb = sparse.csr_matrix((1024, 1024))
for m1, m2, m3 in product(range(-2, 3), repeat=3):
    m4 = m1 + m2 - m3
    if abs(m4) > 2:
        continue
    v = sum(slater[k] * ang[k, m1, m3] * ang[k, m4, m2] for k in (2, 4))
    if abs(v) < 1e-14:
        continue
    for s, t in product((0, 1), repeat=2):
        i, j = 5 * s + m1 + 2, 5 * t + m2 + 2
        kk, ll = 5 * s + m3 + 2, 5 * t + m4 + 2
        if i != j and kk != ll:
            coulomb = coulomb + 0.5 * v * (
                (cre[i] @ cre[j]) @ (ann[ll] @ ann[kk]))

# ---------- cubic field, spin, orbital momentum, spin-orbit coupling
proj_e = np.zeros((5, 5))
proj_e[2, 2] = 1.0
proj_e[np.ix_([0, 4], [0, 4])] = 0.5
l_z = np.diag(np.arange(-2.0, 3.0))
l_plus = np.zeros((5, 5))
for m in range(-2, 2):
    l_plus[m + 3, m + 2] = sqrt(6 - m * (m + 1))
s_z = np.diag([0.5, -0.5])
s_plus = np.array([[0.0, 1.0], [0.0, 0.0]])
field_op = one_body(np.kron(np.eye(2), proj_e - 0.4 * np.eye(5)))
n_e_op = one_body(np.kron(np.eye(2), proj_e))
S_z = one_body(np.kron(s_z, np.eye(5)))
S_plus = one_body(np.kron(s_plus, np.eye(5)))
S_sq = S_plus.T @ S_plus + S_z @ S_z + S_z
L_z = one_body(np.kron(np.eye(2), l_z))
so_op = one_body(np.kron(s_z, l_z)
                 + 0.5 * (np.kron(s_plus, l_plus.T)
                          + np.kron(s_plus.T, l_plus)))
blocks = {n: [restrict(o, n) for o in (coulomb, field_op, so_op, S_sq)]
          for n in range(1, 10)}


def solve(n, delta, scale=1.0, zeta=0.0):
    u, f, so, _ = blocks[n]
    return np.linalg.eigh(scale * u + delta * f + zeta * so)


def ground(n, delta, scale=1.0):
    """Spin and orbital degeneracy of the lowest level, no spin-orbit."""
    en, vec = solve(n, delta, scale)
    deg = int(np.sum(en - en[0] < 1e-8))
    low = vec[:, :deg]
    s2 = low.T @ blocks[n][3] @ low
    mean = np.trace(s2) / deg
    assert np.allclose(s2, mean * np.eye(deg), atol=1e-6)
    spin = round(sqrt(1 + 4 * mean) - 1) / 2
    assert abs(spin * (spin + 1) - mean) < 1e-6
    return spin, deg / (2 * spin + 1)


def filling(n):
    """Ludwig-Woodbury filling: t2 up, e up, t2 down, e down."""
    parts = []
    for size in (3, 2, 3, 2):
        parts.append(min(size, n))
        n -= parts[-1]
    tu, eu, td, ed = parts
    orbital = comb(3, tu) * comb(2, eu) * comb(3, td) * comb(2, ed)
    return (tu + eu - td - ed) / 2, orbital, tu + td, eu + ed


# Free-ion terms of d8 check the Coulomb matrix against known term energies
free = solve(8, 0.0)[0]
terms = sorted([0.0] * 21 + [5 * B + 2 * C] * 5 + [15 * B] * 9
               + [12 * B + 2 * C] * 9 + [22 * B + 7 * C])
assert np.allclose(free - free[0], terms, atol=1e-9)

# Filling rule against full diagonalization along the series
for n in range(1, 10):
    assert ground(n, DELTA) == filling(n)[:2], n

# Electron count and ground term of neutral interstitial iron
n_fe = 26 - 18
spin_fe, orb_fe = ground(n_fe, DELTA)
en8, vec8 = solve(n_fe, DELTA)
ne_block = restrict(n_e_op, n_fe)
ne_fe = np.trace(vec8[:, :3].T @ ne_block @ vec8[:, :3]) / 3
assert (spin_fe, orb_fe) == (1.0, 1.0)
assert abs(ne_fe - filling(n_fe)[3]) < 1e-9
assert np.sum(abs(en8 - en8[0] - DELTA) < 1e-9) == 9
for d in (0.05, 0.2, 0.5, 1.5, 3.0, 10.0):
    assert ground(8, d) == (1.0, 1.0)


def singlet_gap(delta, scale=1.0):
    en, vec = solve(8, delta, scale)
    s2 = np.einsum('ij,ij->j', vec, blocks[8][3] @ vec)
    # accidental singlet-triplet degeneracy does not occur at values used
    return en[s2 < 0.1][0] - en[0]


strong_gap = singlet_gap(1000.0)
assert abs(strong_gap - (8 * B + 2 * C)) < 2e-3  # remainder of order B^2/delta
gap_full, gap_weak = singlet_gap(DELTA), singlet_gap(DELTA, 0.1)
assert ground(8, DELTA, 0.1) == (1.0, 1.0)

# Contrasts: reversed orbital order, unchanged 3d6 core, substitutional d4
spin_rev, orb_rev = ground(8, -DELTA)
assert (spin_rev, orb_rev) == (1.0, 3.0)
spins_d6 = {ground(6, d)[0] for d in np.linspace(0.13, 4.03, 27)}
assert spins_d6 == {0.0, 2.0}
spin_sub = ground(4, -DELTA)[0]


def crossover(n):
    lo, hi = 0.5, 4.0
    high = ground(n, lo)[0]
    assert ground(n, hi)[0] < high
    while hi - lo > 1e-5:
        mid = 0.5 * (lo + hi)
        if ground(n, mid)[0] == high:
            lo = mid
        else:
            hi = mid
    return 0.5 * (lo + hi)


cross6, cross7 = crossover(6), crossover(7)
low_spin7 = ground(7, cross7 + 0.1)[0]
assert low_spin7 == 0.5

# g value of the spin-orbit-coupled triplet
moment = restrict(L_z + G_E * S_z, 8)


def g_value(zeta):
    en, vec = solve(8, DELTA, 1.0, zeta)
    assert en[2] - en[0] < 1e-9 and en[3] - en[2] > 0.1
    low = vec[:, :3]
    return np.linalg.eigvalsh(low.T @ moment @ low)[-1]


small = 1e-3
assert abs((g_value(small) - G_E) / (4 * small / DELTA) - 1) < 0.02
g_full, g_first = g_value(ZETA), G_E + 4 * ZETA / DELTA

# Point-charge field: angular quadrature against the fourth-order formula
shell1 = np.array([v for v in product((-0.25, 0.25), repeat=3)
                   if np.prod(v) < 0])
shell2 = np.vstack([0.5 * np.eye(3), -0.5 * np.eye(3)])


def cubic_sum(points):
    r2 = np.sum(points ** 2, axis=1)
    return np.sum((np.sum(points ** 4, axis=1) / r2 ** 2 - 0.6) / r2 ** 2.5)


def quadrature_split(points, r):
    z, wz = np.polynomial.legendre.leggauss(48)
    phi = np.arange(96) * 2 * pi / 96
    zz, ph = np.meshgrid(z, phi, indexing='ij')
    rho = np.sqrt(1 - zz ** 2)
    xyz = np.stack([rho * np.cos(ph), rho * np.sin(ph), zz], axis=-1)
    pot = sum(1 / np.linalg.norm(r * xyz - pt, axis=-1) for pt in points)
    dens_e = 5 / (16 * pi) * (3 * zz ** 2 - 1) ** 2
    dens_t = 15 / (4 * pi) * (xyz[..., 0] * xyz[..., 1]) ** 2
    return np.sum(wz[:, None] * (dens_e - dens_t) * pot) * 2 * pi / 96


for shell in (shell1, shell2):
    formula = 25 / 36 * 0.1 ** 4 * cubic_sum(shell)
    assert abs(quadrature_split(shell, 0.1) / formula - 1) < 1e-6
sum1, sum2 = cubic_sum(shell1), cubic_sum(shell2)
assert sum1 < 0 < sum2 and sum1 + sum2 > 0
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cells = np.array(list(product(range(-10, 11), repeat=3)), float)
atoms = np.vstack([cells + b + s for b in fcc for s in (0.0, 0.25)]) - 0.5
dist = np.linalg.norm(atoms, axis=1)
near1 = int(np.sum(abs(dist - sqrt(3) / 4) < 1e-9))
near2 = int(np.sum(abs(dist - 0.5) < 1e-9))
assert (near1, near2) == (4, 6) and abs(dist.min() - sqrt(3) / 4) < 1e-9
sum_all = cubic_sum(atoms[dist < 8.0])

# Charge state: sums over all d8 (neutral) and d7 (positive) levels
E_D, GAP, N_BAND = 0.40, 1.12, 3e19   # rough silicon values, eV and cm^-3
P_DOP, N_DOP = 1e16, 1e15
lev0 = solve(8, DELTA, 1.0, ZETA)[0]
lev1 = solve(7, DELTA, 1.0, ZETA)[0]
lev0, lev1 = lev0 - lev0[0], lev1 - lev1[0]
assert np.sum(lev1 < 1e-8) == 2
Z0, Z1 = np.exp(-lev0 / KT).sum(), np.exp(-lev1 / KT).sum()


def neutral_fraction(fermi):
    """Grand-canonical probability summed state by state."""
    w0 = np.exp(-(lev0 + E_D - fermi) / KT).sum()
    w1 = np.exp(-lev1 / KT).sum()
    return w0 / (w0 + w1)


half = brentq(lambda x: neutral_fraction(x) - 0.5, 0.1, 0.8)
assert abs(half - (E_D + KT * log(Z1 / Z0))) < 1e-9
fermi_p = KT * log(N_BAND / P_DOP)
fermi_n = GAP - KT * log(N_BAND / N_DOP)
frac_p, frac_n = neutral_fraction(fermi_p), neutral_fraction(fermi_n)
assert frac_p < 0.01 and frac_n > 0.99
hot = 3 * exp(-DELTA / KT)

print(f"Model delta, B, C, zeta: {DELTA}, {B}, {C}, {ZETA} eV")
print(f"Temperature: {TEMP:.0f} K; kT = {KT:.5f} eV")
print(f"Fe electrons outside argon core: {n_fe}")
print("Filling rule, confirmed by diagonalization:")
for n in range(1, 10):
    s, orb, nt, ne = filling(n)
    print(f" d{n}: t2^{nt} e^{ne}, S = {s:.1f}, orbital degeneracy {orb}")
print(f"Neutral Fe: S = {spin_fe:.1f}, orbital degeneracy {orb_fe:.0f}")
print(f"Neutral Fe: e electrons in ground state = {ne_fe:.4f}")
print(f"3A2 to 3T2 energy: {DELTA:.3f} eV")
print(f"3A2 to lowest singlet: {gap_full:.4f} eV")
print(f"Same, strong-field limit 8B+2C: {8*B+2*C:.4f} eV")
print(f"Same, computed at delta = 1000 eV: {strong_gap:.4f} eV")
print(f"Singlet gap, Coulomb terms at 10 %: {gap_weak:.4f} eV")
print(f"Reversed order d8: S = {spin_rev:.1f}, orbital deg. {orb_rev:.0f}")
print(f"Unchanged 3d6 core, spins found in scan: {sorted(spins_d6)}")
print(f"Substitutional d4, delta = -1 eV: S = {spin_sub:.1f}")
print(f"d6 spin crossover: delta = {cross6:.3f} eV")
print(f"d7 spin crossover: delta = {cross7:.3f} eV")
print(f"d7 spin above crossover: {low_spin7:.1f}")
print(f"Free-electron g: {G_E:.5f}")
print(f"g of neutral Fe, full diagonalization: {g_full:.4f}")
print(f"g of neutral Fe, first order: {g_first:.4f}")
print(f"Cubic sum, 4 first neighbours: {sum1:.3f} a^-5")
print(f"Cubic sum, 6 second neighbours: {sum2:.3f} a^-5")
print(f"Cubic sum, two shells: {sum1 + sum2:.3f} a^-5")
print(f"Cubic sum, all atoms within 8a: {sum_all:.3f} a^-5")
print(f"3T2/3A2 thermal population ratio: {hot:.2e}")
print(f"Rough donor level above valence band: {E_D:.2f} eV")
print(f"Rough gap: {GAP} eV; band densities: {N_BAND:.0e} cm^-3")
print(f"Partition sums: neutral {Z0:.3f}, positive {Z1:.3f}")
print(f"Fermi level for half neutral: {half:.4f} eV")
print(f"p-type {P_DOP:.0e} cm^-3: Fermi level {fermi_p:.4f} eV")
print(f"p-type neutral fraction: {frac_p:.2e}")
print(f"n-type {N_DOP:.0e} cm^-3: Fermi level {fermi_n:.4f} eV")
print(f"n-type positive fraction: {1 - frac_n:.2e}")
print("all tests passed")
```

Running it gives:

```
Model delta, B, C, zeta: 1.0, 0.08, 0.32, 0.05 eV
Temperature: 300 K; kT = 0.02585 eV
Fe electrons outside argon core: 8
Filling rule, confirmed by diagonalization:
 d1: t2^1 e^0, S = 0.5, orbital degeneracy 3
 d2: t2^2 e^0, S = 1.0, orbital degeneracy 3
 d3: t2^3 e^0, S = 1.5, orbital degeneracy 1
 d4: t2^3 e^1, S = 2.0, orbital degeneracy 2
 d5: t2^3 e^2, S = 2.5, orbital degeneracy 1
 d6: t2^4 e^2, S = 2.0, orbital degeneracy 3
 d7: t2^5 e^2, S = 1.5, orbital degeneracy 3
 d8: t2^6 e^2, S = 1.0, orbital degeneracy 1
 d9: t2^6 e^3, S = 0.5, orbital degeneracy 2
Neutral Fe: S = 1.0, orbital degeneracy 1
Neutral Fe: e electrons in ground state = 2.0000
3A2 to 3T2 energy: 1.000 eV
3A2 to lowest singlet: 1.2437 eV
Same, strong-field limit 8B+2C: 1.2800 eV
Same, computed at delta = 1000 eV: 1.2800 eV
Singlet gap, Coulomb terms at 10 %: 0.1276 eV
Reversed order d8: S = 1.0, orbital deg. 3
Unchanged 3d6 core, spins found in scan: [0.0, 2.0]
Substitutional d4, delta = -1 eV: S = 2.0
d6 spin crossover: delta = 1.363 eV
d7 spin crossover: delta = 1.554 eV
d7 spin above crossover: 0.5
Free-electron g: 2.00232
g of neutral Fe, full diagonalization: 2.1928
g of neutral Fe, first order: 2.2023
Cubic sum, 4 first neighbours: -70.069 a^-5
Cubic sum, 6 second neighbours: 76.800 a^-5
Cubic sum, two shells: 6.731 a^-5
Cubic sum, all atoms within 8a: 5.180 a^-5
3T2/3A2 thermal population ratio: 4.76e-17
Rough donor level above valence band: 0.40 eV
Rough gap: 1.12 eV; band densities: 3e+19 cm^-3
Partition sums: neutral 3.000, positive 3.355
Fermi level for half neutral: 0.4029 eV
p-type 1e+16 cm^-3: Fermi level 0.2070 eV
p-type neutral fraction: 5.11e-04
n-type 1e+15 cm^-3: Fermi level 0.8535 eV
n-type positive fraction: 2.69e-08
all tests passed
```
